# The Volume Deformation Potential of GaAs from Its Pressure Coefficient

## Problem

The direct gap of GaAs widens under hydrostatic pressure at a rate of 0.11 eV/GPa, and the bulk modulus is 75 GPa.

(a) Find the volume deformation potential of the gap, its sign, and the precision that the two inputs allow.

(b) Explain the sign with a simple bonding model.

(c) How does the answer change if 0.11 eV/GPa is an average over a finite pressure range?

(d) A (001) GaAs layer in a chip carries an in-plane stress of 0.1 GPa and warms by 60 K. How far does its gap move, and how much of that does the volume deformation potential describe?

## Solution

### (a) From pressure to volume

Let \(E\) be the direct gap, between the valence and conduction edges at the zone centre \(\Gamma\). Its volume deformation potential is

\[
a=\frac{dE}{d\ln V},
\]

taken at fixed temperature and zero pressure. Since \(d\ln V=dV/V\) has no unit, \(a\) is an energy. It is the gap change per unit fractional volume change.

Strain is counted positive in extension. In the principal axes of the strain tensor \(\varepsilon\), the three edges of a small block are multiplied by \(1+\varepsilon_1\), \(1+\varepsilon_2\) and \(1+\varepsilon_3\), so that

\[
\ln\frac{V}{V_0}=\sum_i\ln(1+\varepsilon_i)\simeq\varepsilon_1+\varepsilon_2+\varepsilon_3=\operatorname{tr}\varepsilon .
\]

The neglected terms are of second order in the strain. To first order, then, \(\delta E=a\operatorname{tr}\varepsilon\) for a pure volume change.

Pressure \(P\) is counted positive in compression. The isothermal bulk modulus is defined by

\[
B=-\frac{dP}{d\ln V}
\qquad\Longrightarrow\qquad
\frac{d\ln V}{dP}=-\frac1B .
\]

The minus sign makes \(B\) positive, because volume falls as pressure rises. Under hydrostatic pressure at fixed temperature, the gap depends on pressure through the volume, and the chain rule gives

\[
\frac{dE}{dP}=\frac{dE}{d\ln V}\,\frac{d\ln V}{dP}=-\frac{a}{B}
\qquad\Longrightarrow\qquad
a=-B\,\frac{dE}{dP}.
\]

With the given numbers,

\[
a=-(75\ \text{GPa})(0.11\ \text{eV/GPa})=-8.25\ \text{eV},
\]

or about \(-0.30\) hartree. The negative sign means that the gap shrinks when the crystal expands.

The same result follows from a direct count. A pressure of 1 GPa changes the volume by \(-1/75=-1.33\,\%\) in the linear approximation, and it raises the gap by 0.11 eV. The ratio \(0.11/(-0.0133)\) is again about \(-8\) eV.

If the inputs are known to the digits shown, \(B\) lies between 74.5 and 75.5 GPa and the slope between 0.105 and 0.115 eV/GPa. The product then lies between \(-7.82\) and \(-8.68\) eV. The justified statement is \(a\simeq-8.3\pm0.4\) eV, or roughly \(-8\) eV. This range covers rounding, not other errors of measurement.

Two distinctions matter when the number is used. First, equal extension \(e\) along all three axes gives \(\operatorname{tr}\varepsilon=3e\), so the derivative with respect to \(e\) is \(3a\simeq-25\) eV. Secondly, \(a\) is a difference, \(a=a_c-a_v\), where \(a_c\) and \(a_v\) are the derivatives of the conduction and valence edge energies with respect to \(\ln V\). The pressure dependence of the gap does not determine either of them separately.

### (b) Why the sign is negative

Take two atoms per cell. At \(\Gamma\), the conduction edge is modelled as the antibonding combination of their s orbitals, and the valence edge as the bonding combination of their p orbitals. Each pair of orbitals has a mean energy \(m\), on-site energies \(m\pm\delta\), and a coupling \(t\) that sums the contributions of the neighbours:

\[
H=\begin{pmatrix}m+\delta&t\\t&m-\delta\end{pmatrix}.
\]

Setting \(\det(H-\lambda)=0\) gives \((m-\lambda)^2-\delta^2-t^2=0\), and hence

\[
\lambda=m\pm R,\qquad R=\sqrt{\delta^2+t^2}.
\]

The antibonding s level is \(m_s+R_s\) and the bonding p level is \(m_p-R_p\). Their difference is the gap:

\[
E=m_s-m_p+R_s+R_p .
\]

Let the on-site energies stay fixed and let the couplings vary with bond length as \(t\propto d^{-2}\). Since \(d\propto V^{1/3}\), we have \(t\propto V^{-2/3}\), so \(dt/d\ln V=-\tfrac23t\). Then

\[
\frac{dR}{d\ln V}=\frac{t}{R}\,\frac{dt}{d\ln V}=-\frac23\,\frac{t^2}{R},
\qquad
a=-\frac23\left(\frac{t_s^2}{R_s}+\frac{t_p^2}{R_p}\right).
\]

Both terms are negative. Compression strengthens the couplings, which pushes the antibonding level up and the bonding level down.

For a numerical illustration, take the round values \(m_s=-5.5\), \(\delta_s=3.0\), \(t_s=6.5\), \(m_p=2.3\), \(\delta_p=1.3\) and \(t_p=2.0\), all in eV. They give \(R_s=7.16\) eV, \(R_p=2.39\) eV, a gap of 1.74 eV, and

\[
a=-\frac23\left(\frac{42.25}{7.16}+\frac{4.00}{2.39}\right)\text{eV}\simeq-5.05\ \text{eV}.
\]

Removing 1% of the volume raises the conduction edge by 39.7 meV and lowers the valence edge by 11.3 meV. In this model most of the gap change therefore comes from the conduction edge.

The model also allows a test of \(a=-B\,dE/dP\). Give the crystal the energy per equilibrium volume \(u(v)=(75\ \text{GPa})\left(\frac{1}{2v^2}-\frac{1}{v}\right)\), where \(v=V/V_0\). Its pressure is \(P=-du/dv\), and its bulk modulus at \(v=1\) is 75 GPa. Finding the volumes at \(P=\pm0.1\) GPa and diagonalizing the two matrices there gives a gap slope of 0.0674 eV/GPa. Multiplied by \(-B\), the unrounded slope gives \(-5.05\) eV, in agreement with the derivative above.

These parameters are not a calculation of GaAs, and the magnitude should not be read as one. The model gives the negative sign for any choice of parameters, provided the couplings weaken with distance, and it shows that couplings of this size give a potential of several eV. Its value is proportional to the assumed exponent in \(t\propto d^{-2}\) and reaches only about 60% of \(-8.25\) eV. The argument applies to the gap at \(\Gamma\) and does not carry over to the other conduction valleys.

### (c) If the slope is an average

GaAs stiffens as it is compressed. Write the modulus at pressure \(P\) as \(B+B'P\), where \(B\) is its zero-pressure value, and use the rough value \(B'=4.5\). Then

\[
\ln\frac{V}{V_0}=-\int_0^P\frac{dp}{B+B'p}
=-\frac1{B'}\ln\!\left(1+\frac{B'P}{B}\right).
\]

If \(a\) itself stays constant, \(E(P)-E(0)=a\ln(V/V_0)\). Dividing by \(P\), and writing \(x=B'P/B\), gives the average slope

\[
\frac{E(P)-E(0)}{P}=-\frac{a}{B}\,\frac{\ln(1+x)}{x}.
\]

The first factor is the initial slope. As \(x\to0\), the second factor tends to 1 and part (a) is recovered. For \(x>0\) it is below 1, so an average slope underestimates the initial one.

At 1 GPa, \(x=0.06\) and the factor is 0.971. If 0.11 eV/GPa were the average up to that pressure, the inferred potential would be \(-8.25/0.971\simeq-8.5\) eV. At 5 GPa, \(x=0.30\), the factor is 0.875, and the result would be \(-9.4\) eV. The second correction is larger than the rounding uncertainty found in (a). These figures assume a constant \(a\). In the bonding model of (b), the size of \(a\) grows under compression, because \(t^2/R\) increases with the size of \(t\), and this offsets about one sixth of the correction: with the model's relative growth of \(a\), the factor at 5 GPa becomes 0.895 and the result \(-9.2\) eV. How \(a\) varies with volume in GaAs itself is not fixed by the given inputs, so the 5 GPa figure shows the direction and rough size of the bias, not its value.

The estimate of \(-8\) eV therefore requires the initial slope, or an average over a pressure range short enough for this correction to be small. It also requires that the same \(\Gamma\)–\(\Gamma\) transition be followed throughout. At a few GPa another conduction valley of GaAs becomes lower than the one at \(\Gamma\), and the pressure slope of the lowest gap is then a different quantity.

### (d) A stressed and heated layer

**The volume part.** In a cubic crystal with elastic constants \(C_{11}\) and \(C_{12}\), the normal stress along \(x\) is

\[
\sigma_{xx}=C_{11}\varepsilon_{xx}+C_{12}(\varepsilon_{yy}+\varepsilon_{zz}),
\]

and similarly for \(y\) and \(z\). Stress is positive in tension. Adding the three equations gives

\[
\operatorname{tr}\sigma=(C_{11}+2C_{12})\operatorname{tr}\varepsilon .
\]

For hydrostatic pressure, \(\operatorname{tr}\sigma=-3P\) and \(\operatorname{tr}\varepsilon=-P/B\), which identifies \(C_{11}+2C_{12}=3B\). Therefore

\[
\delta E_{\rm vol}=a\operatorname{tr}\varepsilon
=\frac{a\operatorname{tr}\sigma}{3B}
=-\frac{\operatorname{tr}\sigma}{3}\,\frac{dE}{dP}.
\]

When the stress is known, the bulk modulus cancels, and the pressure coefficient is enough. When the strain is known instead, \(a\) is the number needed.

The layer has \(\sigma_{xx}=\sigma_{yy}=\sigma\) and a free surface, \(\sigma_{zz}=0\), so \(\operatorname{tr}\sigma=2\sigma\). In compression, \(\sigma=-0.1\) GPa and

\[
\delta E_{\rm vol}=\frac{0.2\ \text{GPa}}{3}\,(0.11\ \text{eV/GPa})=+7.3\ \text{meV}.
\]

In tension it is \(-7.3\) meV.

**The shear part.** The layer also changes shape, and this splits the valence top. Subtracting the stress equation for \(x\) from that for \(z\) gives

\[
-\sigma=(C_{11}-C_{12})D,\qquad D=\varepsilon_{zz}-\varepsilon_{xx}.
\]

Take the rough value \(C_{11}=119\) GPa, with \(C_{12}=53\) GPa chosen to keep \(B=75\) GPa. Then \(|D|=0.1/66=0.15\,\%\), with \(D>0\) in compression.

The valence states are built from three p orbitals, with orbital angular momentum \(L=1\), and spin. With the shear deformation potential \(b\), the part of the strain energy that does not shift all three orbitals together is

\[
H_{\rm sh}=-3b\sum_i\left(L_i^2-\tfrac23\right)\varepsilon_{ii}.
\]

Here \(L_i\) is in units of \(\hbar\). Since \(\varepsilon_{xx}=\varepsilon_{yy}\) and \(L_x^2+L_y^2=2-L_z^2\), the sum equals

\[
\left(\tfrac23-L_z^2\right)\varepsilon_{xx}+\left(L_z^2-\tfrac23\right)\varepsilon_{zz}
=\left(L_z^2-\tfrac23\right)D .
\]

Orbitals with \(L_z=\pm1\) therefore move by \(-bD\), and the orbital with \(L_z=0\) moves by \(+2bD\).

Spin–orbit coupling places the states of total angular momentum \(\tfrac32\) at the top. The heavy-hole states have \(L_z=\pm1\) with parallel spin, so they move by \(-bD\). The light-hole states have weight \(\tfrac23\) on \(L_z=0\) and \(\tfrac13\) on \(L_z=\pm1\), so to first order they move by

\[
\tfrac23(2bD)+\tfrac13(-bD)=+bD .
\]

With the rough value \(b=-2.0\) eV, the heavy-hole edge is on top in compression and the light-hole edge in tension. To first order, the top rises in both cases by

\[
|bD|=\frac{(2.0\ \text{eV})(0.1\ \text{GPa})}{66\ \text{GPa}}=3.0\ \text{meV}.
\]

The strain also mixes the light-hole states with the split-off states, which lie lower by roughly 0.34 eV. Diagonalizing all six valence states shows that this adds 0.05 meV in tension. The heavy-hole states do not mix with the split-off states, because \(H_{\rm sh}\) conserves both \(L_z\) and spin.

A rise of the valence top reduces the gap. The total shift is thus \(7.3-3.0=+4.3\) meV in compression and \(-7.3-3.1=-10.4\) meV in tension. For the band edge itself, the volume term alone would overestimate the first shift and underestimate the size of the second. This edge is what holes sample only when \(k_BT\) is well below the 6 meV splitting. Near 360 K, \(k_BT\simeq31\) meV, most holes lie far enough from the edge that the strain shift within each hole band depends on the direction of the wavevector. To first order this shift averages to zero over all directions, separately in each band. A thermal average over the strained heavy- and light-hole bands (non-degenerate holes, Luttinger parameters 6.98, 2.06, 2.93) moves the effective valence edge by less than 0.1 meV. For carrier densities in a warm device, the stress shift is then essentially the volume part, \(\pm7.3\) meV.

**The temperature part.** At fixed stress, heating changes the gap through expansion and also directly:

\[
\frac{dE}{dT}=\left(\frac{\partial E}{\partial T}\right)_V+a\,\frac{d\ln V}{dT}
=\left(\frac{\partial E}{\partial T}\right)_V+3\alpha a .
\]

The factor 3 converts the linear expansion coefficient \(\alpha\) to a volume coefficient. With the rough value \(\alpha=6\times10^{-6}\) K\(^{-1}\), the expansion term is \(-0.15\) meV/K. The total slope near room temperature is roughly \(-0.45\) meV/K, so expansion supplies about one third. The remaining \(-0.30\) meV/K is the change at fixed volume, which includes the effect of lattice vibrations on the electron levels.

For a 60 K rise, expansion contributes \(-9\) meV out of a total of \(-27\) meV.

### The cases together

Shifts are in meV. "Other part" means valence splitting for the stressed layers and the fixed-volume change for heating.

| Case | Volume part | Other part | Gap shift |
|---|---:|---:|---:|
| Hydrostatic pressure, 0.1 GPa | +11 | 0 | +11 |
| In-plane compression, 0.1 GPa | +7.3 | −3.0 | +4.3 |
| In-plane tension, 0.1 GPa | −7.3 | −3.1 | −10.4 |
| Heating by 60 K at fixed stress | −9 | −18 | −27 |

To leading order the stress and temperature shifts add. The warm layer's edge-to-edge gap is lower than that of the cool, unstressed layer by about 23 meV in compression and 37 meV in tension. Without the shear part, which thermal averaging removes at these temperatures, the figures are about 20 and 34 meV. For these values heating is the larger effect, and most of it lies outside the volume deformation potential.

### Comparison with a real layer

The elastic, thermal and shear parameters are rough values for GaAs near room temperature, and a gap deformation potential near \(-8\) eV is typical for this material. The stress is also plausible. In this elastic model 0.1 GPa corresponds to an in-plane strain of 0.080%, which a difference in expansion coefficient of \(3\times10^{-6}\) K\(^{-1}\) between layer and substrate would produce over about 270 K. In an attached layer, however, the stress itself changes during heating, so the 0.1 GPa used here must be the stress at the final temperature.

A thin quantum well breaks another assumption, that the two hole edges coincide before strain is applied. Confinement can place the heavy-hole level on top by more than the strain splitting of about 6 meV. In tension the heavy-hole level then remains on top and moves down by 3.0 meV. If the confinement energies are held fixed, the gap shift becomes \(-7.3+3.0=-4.3\) meV instead of \(-10.4\) meV. The volume part is the same in both cases; the difference comes from which hole level defines the gap.

The numerical output below gives the values to further digits.

## Computed results

```
Given gap pressure coefficient: 0.11 eV/GPa
Given bulk modulus: 75 GPa
Volume deformation potential a: -8.25 eV
The same in atomic units: -0.303 hartree
a from deformed-crystal volume: -8.250 eV
Derivative by linear strain, 3a: -24.75 eV
Rounding range of a: -8.68 to -7.82 eV
Linear volume strain at 1 GPa: -1.33 %
Linear length strain at 1 GPa: -0.44 %
Model s mean, half difference, hopping: -5.5, 3.0, 6.5 eV
Model p mean, half difference, hopping: 2.3, 1.3, 2.0 eV
Model gap at zero pressure: 1.744 eV
Model bulk modulus: 75.00 GPa
Model gap pressure slope: 0.0674 eV/GPa
Model a from pressure: -5.052 eV
Model a from bonding formula: -5.052 eV
Model conduction move, 1% less volume: 39.7 meV
Model valence move, 1% less volume: -11.3 meV
Rough pressure derivative of B: 4.5 (no unit)
Average/initial slope to 1 GPa: 0.971 (no unit)
a if 0.11 were that average: -8.50 eV
Average/initial slope to 5 GPa: 0.875 (no unit)
a if 0.11 were that average: -9.43 eV
Rough C11, chosen C12, rough C44: 119, 53, 59 GPa
Rough shear potential b: -2.0 eV
Rough spin-orbit splitting: 0.34 eV
In-plane stress magnitude: 0.1 GPa
compression: in-plane strain -0.0801 %
compression: out-of-plane strain 0.0714 %
compression: trace of strain -0.0889 %
compression: volume part of gap shift 7.33 meV
compression: shear rise of valence top 3.03 meV
compression: total gap shift 4.30 meV
tension: in-plane strain 0.0801 %
tension: out-of-plane strain -0.0714 %
tension: trace of strain 0.0889 %
tension: volume part of gap shift -7.33 meV
tension: shear rise of valence top 3.08 meV
tension: total gap shift -10.42 meV
Split-off mixing in tension: 0.054 meV
Rough linear expansion coefficient: 6e-06 1/K
Rough total gap temperature slope: -0.45 meV/K
Expansion part of that slope: -0.148 meV/K
Fixed-volume remainder: -0.30 meV/K
Expansion share of slope: 33 %
Temperature rise: 60 K
Expansion gap shift for this rise: -8.9 meV
Total gap shift for this rise: -27 meV
```
